# Acoustic boundary layer, wall stress and streaming in a megasonic bath

## 1. Premises and conventions

- The wafer is a rigid plane $y=0$. Liquid fills $y>0$ and does not slip on the wafer. Sound travels along $x$; nothing depends on $z$.
- The liquid is single-phase and Newtonian, with constant shear viscosity $\mu$ and a constant bulk viscosity $\zeta$ of the order of $\mu$. Its rest density is $\rho$, its sound speed $c$, and $\nu=\mu/\rho$.
- First-order pressure and density obey $p_1=c^2\rho_1$. No body force acts and no mean flow is imposed.
- $\omega=2\pi f$ and $k=\omega/c$. Angle brackets denote the average over one period. Indices 1 and 2 denote orders in the sound amplitude; $u_2,v_2,p_2$ are time-averaged.
- Two parameters are small: $U_0/c\ll1$ and $k\delta\ll1$, with $\delta$ the layer thickness found below. Each result is the leading order in both.

## 2. Velocity amplitude from intensity

Outside the layer, take the travelling wave $U=U_0\cos(\omega t-kx)$. Linear momentum balance, $\rho\,\partial_tU=-\partial_xp_1$, gives $p_1=\rho cU$. The intensity is the mean power per area:

$$I=\langle p_1U\rangle=\tfrac12\rho cU_0^2
\quad\Rightarrow\quad U_0=\sqrt{\frac{2I}{\rho c}} .$$

## 3. Stokes layer

Inside the layer $\partial_y\sim1/\delta$ and $\partial_x\sim k$. The linear $x$-momentum equation is

$$\rho\,\partial_tu_1=-\partial_xp_1+\mu(\partial_x^2+\partial_y^2)u_1+(\zeta+\tfrac13\mu)\,\partial_x(\partial_xu_1+\partial_yv_1).$$

The divergence is $-\partial_t\rho_1/\rho\sim kU_0$. The terms with $\partial_x^2u_1$ and with the divergence are therefore smaller than $\mu\,\partial_y^2u_1$ by $(k\delta)^2$, and drop out.

The normal velocity is of order $k\delta U_0$, so the $y$-equation lets $p_1$ vary across the layer by a fraction of order $(k\delta)^2$. Hence the outer pressure gradient acts throughout the layer, $-\partial_xp_1=\rho\,\partial_tU$, and

$$\partial_t(u_1-U)=\nu\,\partial_y^2(u_1-U).$$

At fixed $x$, choose the time origin so that $U=U_0\cos\omega t$. Try $u_1-U=-U_0\,\mathrm{Re}\,[e^{i\omega t-\kappa y}]$, which satisfies no slip. The equation requires $\kappa^2=i\omega/\nu$. Since $(1+i)^2=2i$, the root that decays away from the wall is

$$\kappa=\frac{1+i}{\delta},\qquad \delta=\sqrt{\frac{2\nu}{\omega}} .$$

With $\eta=y/\delta$,

$$u_1=U_0\left[\cos\omega t-e^{-\eta}\cos(\omega t-\eta)\right].$$

## 4. Wall stress

At the wall $v_1=0$ for every $x$, so the shear stress is $\mu\,\partial_yu_1$:

$$\tau=\frac{\mu U_0}{\delta}(\cos\omega t-\sin\omega t)
=\frac{\sqrt2\,\mu U_0}{\delta}\cos\!\left(\omega t+\frac{\pi}{4}\right).$$

Insert $\mu=\rho\nu$ and $\delta$:

$$\boxed{\tau_0=\rho U_0\sqrt{\nu\omega}}$$

The stress leads the outer velocity by one eighth of a period.

## 5. First-order flow under a standing wave

Now let $U=A(x)\cos\omega t$ with real $A$, and write $A'=dA/dx$. Put $E=e^{-(1+i)\eta}$. Section 3 applies at each $x$:

$$u_1=\mathrm{Re}\left[A(1-E)e^{i\omega t}\right].$$

The outer plane wave has divergence $\partial_xU$. Density follows pressure, and pressure is uniform across the layer, so the divergence inside is the same:

$$\partial_xu_1+\partial_yv_1=\partial_xU
\quad\Rightarrow\quad \partial_yv_1=\mathrm{Re}\left[A'E\,e^{i\omega t}\right].$$

Integrate from $v_1=0$ at the wall:

$$v_1=\mathrm{Re}\left[\frac{A'\delta}{1+i}(1-E)e^{i\omega t}\right].$$

Define

$$g(\eta)=|1-E|^2-1=e^{-2\eta}-2e^{-\eta}\cos\eta .$$

For two oscillating quantities with complex amplitudes $a,b$, the mean product is $\tfrac12\mathrm{Re}(a^*b)$. As $\mathrm{Re}\,[1/(1+i)]=\tfrac12$,

$$\langle u_1^2\rangle=\tfrac12A^2(1+g),\qquad
\langle u_1v_1\rangle=\tfrac14AA'\delta\,(1+g).$$

## 6. Mean momentum balance

Write the $x$-momentum equation in conservative form. The average of the time derivative of a periodic momentum density vanishes. At second order,

$$\rho\,\partial_x\langle u_1^2\rangle+\rho\,\partial_y\langle u_1v_1\rangle=-\partial_xp_2+\mu\,\partial_y^2u_2 .$$

Three simplifications have been used:

- Products of steady velocities are of fourth order in amplitude.
- Mean mass conservation makes the divergence of the steady velocity of order $kU_0^2/c$. Its viscous term, and $\mu\,\partial_x^2u_2$, are smaller than $\mu\,\partial_y^2u_2$ by $(k\delta)^2$.
- The mean $y$-equation lets $p_2$ vary across the layer by order $(k\delta)^2\rho U_0^2$, so $p_2$ is taken as uniform there.

Beyond the layer $g\to0$, and the steady flow varies over lengths of order $1/k$. To leading order its viscous force drops out, leaving

$$-\partial_xp_2=\rho\,\partial_x\langle U^2\rangle=\rho AA'.$$

Substitute this into the mean balance and divide by $\rho$:

$$\nu\,\partial_y^2u_2=AA'\left(g+\tfrac14\frac{dg}{d\eta}\right).$$

The boundary conditions are $u_2=0$ at the wall and $\partial_yu_2\to0$ for $\eta\to\infty$. The second holds because the outer shear is smaller than the layer shear by $k\delta$.

## 7. Steady slip velocity

Integrate once from $\eta$ to infinity:

$$\nu\,\partial_yu_2=AA'\delta\left[-\int_\eta^\infty g(s)\,ds+\tfrac14g(\eta)\right].$$

Integrate again from the wall outward. Exchanging the order of the double integral gives $\int_0^\infty d\eta\int_\eta^\infty g(s)\,ds=\int_0^\infty s\,g(s)\,ds$. The velocity at the outer edge is therefore

$$u_s=\frac{AA'\delta^2}{\nu}\left[-\int_0^\infty s\,g\,ds+\tfrac14\int_0^\infty g\,ds\right].$$

The integrals follow from

$$\int_0^\infty e^{-s}\cos s\,ds=\mathrm{Re}\frac1{1+i}=\frac12,\qquad
\int_0^\infty s\,e^{-s}\cos s\,ds=\mathrm{Re}\frac1{(1+i)^2}=0 .$$

Thus

$$\int_0^\infty g\,ds=\frac12-1=-\frac12,\qquad
\int_0^\infty s\,g\,ds=\frac14 .$$

The bracket is $-\tfrac14-\tfrac18=-\tfrac38$. With $\delta^2/\nu=2/\omega$,

$$\boxed{u_s=-\frac{3}{4\omega}\,A\frac{dA}{dx}}$$

Viscosity has cancelled. The slip points toward decreasing $A^2$.

The same two integrations, stopped at finite $\eta$, give the profile

$$u_2=\frac{2AA'}{\omega}F(\eta),\qquad
F=-\frac38+\frac18e^{-2\eta}+\frac14e^{-\eta}(\cos\eta+3\sin\eta).$$

Here $F(0)=0$, $F'(0)=\tfrac14$ and $F(\infty)=-\tfrac38$. Next to the wall the steady flow thus runs opposite to the slip at the outer edge.

## 8. Sinusoidal standing wave

Take $A=U_0\cos kx$, where $U_0$ is now the velocity amplitude at an antinode. Then $AA'=-\tfrac12kU_0^2\sin2kx$, and $k/\omega=1/c$ gives

$$\boxed{u_s=\frac{3U_0^2}{8c}\sin2kx}$$

For $0<kx<\pi/2$ the slip is positive: it runs from the velocity antinode at $x=0$ to the node at $kx=\pi/2$.

**Intensity convention.** This standing wave is the sum of two opposite travelling waves of velocity amplitude $U_0/2$. If $I=\tfrac12\rho cU_0^2$, each carries $I/4$, and the slip amplitude is

$$u_{s,0}=\frac{3U_0^2}{8c}=\frac{3I}{4\rho c^2}.$$

If each wave carries $I$ instead, the antinode amplitude doubles and the slip becomes four times as large.

## 9. Illustration: model isopropanol bath

The frequency is 1 MHz and the travelling-wave intensity is $I=$ 1 W/cm². The model liquid has assumed parameters $\rho=$ 800 kg/m³, $c=$ 1200 m/s and $\nu=$ 3 mm²/s. The results belong to this model.

| Quantity | Formula | Value |
|---|---|---|
| Velocity amplitude | $U_0=\sqrt{2I/(\rho c)}$ | 0.144 m/s |
| Layer thickness | $\delta=\sqrt{2\nu/\omega}$ | 977 nm |
| Wall stress amplitude | $\tau_0=\rho U_0\sqrt{\nu\omega}$ | 501 Pa |
| Slip amplitude, standing wave with antinode amplitude $U_0$ | $u_{s,0}=3U_0^2/(8c)$ | 6.51 µm/s |

The small parameters are $k\delta=$ 0.00512 and $U_0/c=$ 1.20 × 10⁻⁴, both below one hundredth. The ratio of steady slip to oscillating velocity is $u_{s,0}/U_0=3U_0/(8c)=$ 4.51 × 10⁻⁵.